# Carrier Lifetime from the Open-Circuit Voltage Decay of a PiN Diode: verification in Python

```python
"""
Open-circuit voltage decay of a silicon PiN diode.
Result under test: |dV/dt| = m*VT/tau with m = D*(1/n + 1/p), so that
m = 2 in high injection and m = 1 in low injection (n-type base).
VT = kT/q, D = excess density, n and p = electron and hole densities,
tau = lifetime of the excess. Lengths in cm, densities in cm^-3,
times in s, voltages in V, unless a printed label says otherwise.
"""
import numpy as np
from scipy.constants import k, e as q, epsilon_0
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# Inputs; silicon parameters are rough typical values
T = 300.0
VT = k * T / q
slope = 52e-3 / 1e-6
ni = 1e10
ND = 1e14
NA_emitter = 1e19
ND_emitter = 1e19
W = 60e-4
J = 10.0
mu_n, mu_p = 1300.0, 450.0
h_each = 1e-14            # emitter recombination coefficient, cm^4/s
C_auger = 4e-31           # cm^6/s
N_valence = 2e19
eps = 11.7 * epsilon_0 / 100.0

tau = 2 * VT / slope
print(f"Temperature: {T:.0f} K; thermal voltage kT/q: {VT*1e3:.3f} mV")
print(f"Observed slope: {slope*1e-3:.1f} mV/us")
print(f"Lifetime, high-injection formula: {tau*1e6:.4f} us = {tau:.3e} s")
print(f"Lifetime, low-injection formula: {VT/slope*1e6:.4f} us")
print(f"Lifetime for slopes 52.5 and 51.5 mV/us: "
      f"{2*VT/52.5e3*1e6:.3f} and {2*VT/51.5e3*1e6:.3f} us")
print(f"Base width {W*1e4:.0f} um, doping {ND:.1e} cm^-3, ni {ni:.1e} cm^-3")
print(f"Emitter dopings: {NA_emitter:.1e} and {ND_emitter:.1e} cm^-3")
print(f"Mobilities: {mu_n:.0f} and {mu_p:.0f} cm2/Vs")


# Neutrality in each region, electron quasi-Fermi potential 0, hole one V
def potential(V, net_donors):
    def charge(psi):
        return (ni * np.exp(psi / VT) - ni * np.exp((V - psi) / VT)
                - net_donors)
    return brentq(charge, -1.0, 2.0, xtol=1e-15, rtol=1e-15)


def hole_density(V):
    return ni * np.exp((V - potential(V, ND)) / VT)


p_eq = hole_density(0.0)
n_eq = ni**2 / p_eq


def excess(V):
    return hole_density(V) - p_eq


def voltage_for(D):
    return brentq(lambda V: excess(V) - D, 0.0, 1.0, xtol=1e-14)


def p_barrier(V):
    return potential(V, ND) - potential(V, -NA_emitter)


def n_barrier(V):
    return potential(V, ND_emitter) - potential(V, ND)


print(f"Equilibrium hole density in base: {p_eq:.2e} cm^-3")
print("Excess/doping, V (V), m, slope (mV/us), p+ and n+ junction shares:")
dV = 1e-5
for ratio in (100, 10, 1, 0.1, 0.01, 0.1 * p_eq / ND):
    D = ratio * ND
    V = voltage_for(D)
    dDdV = (excess(V + dV) - excess(V - dV)) / (2 * dV)
    slope_num = D / tau / dDdV
    n, p = n_eq + D, p_eq + D
    m = D * (1 / n + 1 / p)
    share_p = -(p_barrier(V + dV) - p_barrier(V - dV)) / (2 * dV)
    share_n = -(n_barrier(V + dV) - n_barrier(V - dV)) / (2 * dV)
    assert abs(slope_num / (m * VT / tau) - 1) < 1e-5
    assert abs(share_p - n / (n + p)) < 1e-5
    assert abs(share_n - p / (n + p)) < 1e-5
    print(f"  {ratio:8.1e} {V:.4f} {slope_num*tau/VT:.4f} "
          f"{slope_num*1e-3:6.2f} {share_p:.3f} {share_n:.3f}")


# Shockley-Read-Hall decay through a midgap centre, trap charge neglected
def srh_slopes(tau_n, tau_p, ratios):
    def rhs(t, y):
        D = np.exp(y)
        n, p = n_eq + D, p_eq + D
        return -(n_eq + p_eq + D) / (tau_p * (n + ni) + tau_n * (p + ni))
    sol = solve_ivp(rhs, (0, 20e-6), [np.log(300 * ND)], method="DOP853",
                    rtol=1e-10, atol=1e-11, dense_output=True)
    assert sol.success

    def V_of_t(t):
        D = np.exp(sol.sol(t)[0])
        return VT * np.log((n_eq + D) * (p_eq + D) / ni**2)
    result = []
    step = 1e-8
    for r in ratios:
        t = brentq(lambda s: sol.sol(s)[0] - np.log(r * ND), 0, 20e-6)
        numeric = (V_of_t(t - step) - V_of_t(t + step)) / (2 * step)
        n, p = n_eq + r * ND, p_eq + r * ND
        formula = VT * (n + p) / (tau_p * n + tau_n * p)
        # ni/ND and the finite time step limit the agreement
        assert abs(numeric / formula - 1) < 2e-3
        result.append(numeric * 1e-3)
    return result


print("SRH slopes (mV/us) at excess/doping = 100, 1, 0.01:")
for fraction_p in (0.5, 0.3):
    tp, tn = fraction_p * tau, (1 - fraction_p) * tau
    s = srh_slopes(tn, tp, (100, 1, 0.01))
    print(f"  tau_n {tn*1e6:.3f} us, tau_p {tp*1e6:.3f} us: "
          f"{s[0]:.2f}, {s[1]:.2f}, {s[2]:.2f}")

# Ambipolar diffusion: on-state profile, then zero flux at both ends
Dn, Dp = VT * mu_n, VT * mu_p
Da = 2 * Dn * Dp / (Dn + Dp)
dember = (mu_n - mu_p) / (mu_n + mu_p)


def diffusion_matrix(cells):
    L = np.diag(-2.0 * np.ones(cells))
    L += np.diag(np.ones(cells - 1), 1) + np.diag(np.ones(cells - 1), -1)
    L[0, 0] = L[-1, -1] = -1.0
    return L * Da / (W / cells)**2


cells = 200
dx = W / cells
M = diffusion_matrix(cells) - np.eye(cells) / tau
source = np.zeros(cells)
source[0] = Da * J / (2 * q * Dp) / dx      # no electron current at p+ end
source[-1] = Da * J / (2 * q * Dn) / dx     # no hole current at n+ end
profile = np.linalg.solve(M, -source)
n_mean = J * tau / (q * W)
assert abs(profile.mean() / n_mean - 1) < 1e-8
rates, modes = np.linalg.eigh(M)
amplitudes = modes.T @ profile


def terminal_voltage(t):
    n = modes @ (amplitudes * np.exp(rates * t))
    return VT * (np.log(n[0] / ni) + np.log(n[-1] / ni)
                 - dember * np.log(n[-1] / n[0]))


def diffusion_slope(t, step=1e-9):
    return (terminal_voltage(t - step)
            - terminal_voltage(t + step)) / (2 * step)


t_mode = W**2 / (np.pi**2 * Da)
late = diffusion_slope(2e-6)
assert abs(late / (2 * VT / tau) - 1) < 1e-3
assert diffusion_slope(0.05e-6) > 1.2 * slope
surplus = [diffusion_slope(t) - slope for t in (1.0e-6, 1.2e-6)]
t_mode_num = 0.2e-6 / np.log(surplus[0] / surplus[1])
assert abs(t_mode_num / t_mode - 1) < 0.01
print(f"Test current density: {J:.0f} A/cm2; mean plasma: {n_mean:.3e} cm^-3")
print(f"On-state density at p+ end, minimum, n+ end: {profile[0]:.2e}, "
      f"{profile.min():.2e}, {profile[-1]:.2e} cm^-3")
print(f"Ambipolar diffusion coefficient: {Da:.2f} cm2/s")
print(f"Slowest profile mode, formula and simulation: "
      f"{t_mode*1e6:.3f} and {t_mode_num*1e6:.3f} us")
print("Diffusion run: time (us), slope (mV/us), inferred lifetime (us):")
for t in (0.05e-6, 0.2e-6, 0.5e-6, 1e-6, 2e-6):
    s = diffusion_slope(t)
    print(f"  {t*1e6:.2f} {s*1e-3:.2f} {2*VT/s*1e6:.3f}")

# Useful window and finite-doping correction for a uniform plasma
t_end = tau * np.log(n_mean / (10 * ND))
print(f"Initial voltage of uniform plasma: {voltage_for(n_mean):.4f} V")
print(f"Time until excess = 10 x doping: {t_end*1e6:.2f} us")
Va, Vb = [voltage_for(n_mean * np.exp(-t / tau)) for t in (0.5e-6, 1.5e-6)]
print(f"Voltage at 0.5 and 1.5 us: {Va:.4f} and {Vb:.4f} V")
print(f"Drop in that 1 us: {(Va-Vb)*1e3:.2f} mV; "
      f"simple formula then gives {2*VT/(Va-Vb):.3f} us")

# Emitter recombination: nonlinear loss h*n^2 at both ends
cells_e = 60
L_e = diffusion_matrix(cells_e)


def emitter_rhs(t, u):
    rate = L_e @ u - u / tau
    for i in (0, -1):
        rate[i] -= h_each * n_mean * u[i]**2 / (W / cells_e)
    return rate


run = solve_ivp(emitter_rhs, (0, 0.5e-6), np.ones(cells_e), method="BDF",
                rtol=1e-8, atol=1e-11)
assert run.success
u = run.y[:, -1]
du = emitter_rhs(0.5e-6, u)
extra_num = -0.5 * tau * (du[0] / u[0] + du[-1] / u[-1]) - 1
extra_est = 2 * h_each * n_mean * u.mean() * tau / W
# The estimate ignores the slight dip of the plasma at the ends
assert 0.7 < extra_num / extra_est < 1.05
print(f"Emitter coefficient, each side: {h_each:.1e} cm^4/s")
print(f"Emitter effect on slope at 0.5 us, estimate and simulation: "
      f"{extra_est*100:.2f} and {extra_num*100:.2f} %")
print(f"Same estimate at plasma density 1e17 cm^-3: "
      f"{2*h_each*1e17*tau/W*100:.0f} %")

# Sizes of some other neglected effects. Gap narrowing by the plasma is not
# computed here; it lowers the slope by about 4 % at the initial density.
print(f"Auger rate relative to 1/tau: {C_auger*n_mean**2*tau*100:.4f} %")
debye = np.sqrt(eps * VT / (q * n_mean))
C_high = q * W * n_mean / (2 * VT)
print(f"Junction/storage capacitance, high injection: "
      f"{eps/debye/C_high*100:.2f} %")
# The depletion width below assumes the full barrier. Injected holes carry
# much of it, so the layer is thinner; Poisson's equation gives about 21 %.
D_low = 0.01 * ND
barrier = p_barrier(voltage_for(D_low))
depletion = np.sqrt(2 * eps * barrier / (q * ND))
C_low = q * W * D_low / VT
print(f"Same ratio at excess = 0.01 x doping, full-barrier estimate (too low): {eps/depletion/C_low*100:.1f} %")
print(f"Degeneracy effect on slope, at most: "
      f"{n_mean/(np.sqrt(8)*N_valence)*100:.3f} %")
ohmic = np.sum(J * dx / (q * (mu_n + mu_p) * profile))
print(f"Ohmic step of base at switch-off: {ohmic*1e3:.1f} mV")
T_hot = 398.15
print(f"Lifetime if junction is at {T_hot:.0f} K: "
      f"{2*k*T_hot/q/slope*1e6:.3f} us")
print("OK")
```

Printed output:

```
Temperature: 300 K; thermal voltage kT/q: 25.852 mV
Observed slope: 52.0 mV/us
Lifetime, high-injection formula: 0.9943 us = 9.943e-07 s
Lifetime, low-injection formula: 0.4972 us
Lifetime for slopes 52.5 and 51.5 mV/us: 0.985 and 1.004 us
Base width 60 um, doping 1.0e+14 cm^-3, ni 1.0e+10 cm^-3
Emitter dopings: 1.0e+19 and 1.0e+19 cm^-3
Mobilities: 1300 and 450 cm2/Vs
Equilibrium hole density in base: 1.00e+06 cm^-3
Excess/doping, V (V), m, slope (mV/us), p+ and n+ junction shares:
   1.0e+02 0.7146 1.9901  51.74 0.502 0.498
   1.0e+01 0.5977 1.9091  49.64 0.524 0.476
   1.0e+00 0.4941 1.5000  39.00 0.667 0.333
   1.0e-01 0.4191 1.0909  28.36 0.917 0.083
   1.0e-02 0.3574 1.0099  26.26 0.990 0.010
   1.0e-09 0.0025 0.0909   2.36 1.000 0.000
SRH slopes (mV/us) at excess/doping = 100, 1, 0.01:
  tau_n 0.497 us, tau_p 0.497 us: 52.00, 52.00, 51.99
  tau_n 0.696 us, tau_p 0.298 us: 52.10, 60.00, 85.52
Test current density: 10 A/cm2; mean plasma: 1.034e+16 cm^-3
On-state density at p+ end, minimum, n+ end: 1.43e+16, 9.05e+15, 9.82e+15 cm^-3
Ambipolar diffusion coefficient: 17.28 cm2/s
Slowest profile mode, formula and simulation: 0.211 and 0.211 us
Diffusion run: time (us), slope (mV/us), inferred lifetime (us):
  0.05 102.69 0.504
  0.20 60.96 0.848
  0.50 53.84 0.960
  1.00 52.18 0.991
  2.00 52.00 0.994
Initial voltage of uniform plasma: 0.7163 V
Time until excess = 10 x doping: 2.32 us
Voltage at 0.5 and 1.5 us: 0.6905 and 0.6392 V
Drop in that 1 us: 51.30 mV; simple formula then gives 1.008 us
Emitter coefficient, each side: 1.0e-14 cm^4/s
Emitter effect on slope at 0.5 us, estimate and simulation: 2.05 and 1.68 %
Same estimate at plasma density 1e17 cm^-3: 33 %
Auger rate relative to 1/tau: 0.0043 %
Junction/storage capacitance, high injection: 0.13 %
Same ratio at excess = 0.01 x doping, full-barrier estimate (too low): 12.0 %
Degeneracy effect on slope, at most: 0.018 %
Ohmic step of base at switch-off: 21.1 mV
Lifetime if junction is at 398 K: 1.320 us
OK
```
